# Shot Noise in a Long Metal Wire Cooled by Phonons

## Problem

A diffusive normal-metal wire of length $L$ and uniform conductivity $\sigma$ carries a current $I$ under a fixed voltage $V$. Its phonons and both contacts stay at temperature $T_{ph}$. Electrons at temperature $T_e$ give the phonons a power per volume $\Sigma(T_e^5-T_{ph}^5)$. Let $S$ be the one-sided current noise at low frequency and define the Fano factor as $F=S/(2eI)$.

(a) Estimate how $F$ depends on $L$ at fixed $V$.

(b) Find the range of lengths in which the estimate holds, and what happens outside it.

(c) Evaluate $F$ for resistivity $2.0\ \mu\Omega\,$cm, $\Sigma=2.0$ nW µm⁻³ K⁻⁵, $V=1.0$ mV, $T_{ph}=0.05$ K and $L=1$ mm, and compare other lengths.

Assume that collisions among electrons keep a local Fermi distribution, that $\sigma$ does not depend on temperature, that the Wiedemann-Franz law holds, and that thermoelectric effects are negligible.

## Solution

### Noise measures the average electron temperature

Cut the wire into slices with resistances $r_i$ and temperatures $T_i$. Each slice has a Johnson current source $s_i$ in parallel with its resistance, with spectral density $4k_BT_i/r_i$. At low frequency no charge accumulates, so the same current fluctuation $\delta I$ passes through every slice:

$$\delta I=\frac{\delta v_i}{r_i}+s_i\quad\Rightarrow\quad \delta v_i=r_i(\delta I-s_i).$$

The total voltage is fixed, so $\sum_i\delta v_i=0$. With $R=\sum_i r_i$ this gives $\delta I=\sum_i r_is_i/R$. The sources are independent, so their spectral densities add with squared weights:

$$S=\sum_i\frac{r_i^2}{R^2}\,\frac{4k_BT_i}{r_i}=\frac{4k_B}{R^2}\sum_i r_iT_i=\frac{4k_B\langle T_e\rangle}{R}.$$

The last step uses uniform resistivity; the brackets denote an average over the length. Since $IR=V$,

$$F=\frac{S}{2eI}=\frac{2k_B\langle T_e\rangle}{eV}.$$

For a general distribution $f(\varepsilon)$, $k_BT_e$ is replaced by $\int f(1-f)\,d\varepsilon$. For a Fermi function the two agree, because $f(1-f)=-k_BT_e\,\partial f/\partial\varepsilon$.

### Heat balance

The electronic thermal conductivity is $\mathcal L\sigma T_e$, with $\mathcal L=(\pi^2/3)(k_B/e)^2$. Uniform conductivity makes the field $V/L$ uniform. Conduction, Joule heating and phonon cooling balance:

$$\frac{d}{dx}\left(\mathcal L\sigma T_e\frac{dT_e}{dx}\right)+\sigma\frac{V^2}{L^2}=\Sigma(T_e^5-T_{ph}^5).$$

Because $T_eT_e'=(T_e^2)'/2$, the first term equals $(\mathcal L\sigma/2)(T_e^2)''$.

**Short wire.** Drop the cooling and take cold contacts. Then $(T_e^2)''=-2V^2/(\mathcal LL^2)$, which gives

$$T_e^2=\frac{V^2}{\mathcal L}\,\frac{x(L-x)}{L^2}.$$

With $\int_0^1\sqrt{u(1-u)}\,du=\pi/8$ and $\sqrt{\mathcal L}=\pi k_B/(\sqrt3\,e)$,

$$F=\frac{2k_B}{e}\,\frac{\pi}{8\sqrt{\mathcal L}}=\frac{\sqrt3}{4}\approx0.433.$$

This value does not depend on $L$. As long as the electrons keep a local Fermi distribution, suppression below it requires heat to leave through the phonons.

**Long wire.** Far from the contacts the temperature is flat and the conduction term vanishes:

$$T_e^5=T_{ph}^5+\frac{\sigma V^2}{\Sigma L^2}.$$

If the electrons are much hotter than the phonons, this plateau is

$$T_\infty=\left(\frac{\sigma}{\Sigma}\right)^{1/5}\left(\frac VL\right)^{2/5},$$

and the Fano factor is

$$F_\infty=\frac{2k_B}{e}\left(\frac{\sigma}{\Sigma}\right)^{1/5}V^{-3/5}L^{-2/5}.$$

This answers (a). At fixed voltage the heating per volume falls as $L^{-2}$, and the fifth power in the cooling law turns that into $T_e\propto L^{-2/5}$. The current falls as $1/L$, so $S$ itself falls as $L^{-7/5}$.

### Correction from the cold ends

Near each contact the electrons are colder than the plateau. Take $T_{ph}\to0$ and set $w=(T_e/T_\infty)^2$. Dividing the heat balance by $\Sigma T_\infty^5$ gives

$$\ell^2w''=w^{5/2}-1,\qquad \ell^2=\frac{\mathcal L\sigma}{2\Sigma T_\infty^3}.$$

Multiply by $w'$ and integrate. The constant follows from $w'=0$ at $w=1$:

$$\frac{\ell^2w'^2}{2}=\frac27w^{7/2}-w+\frac57.$$

Hence $dx=\ell\,dw/\sqrt{\tfrac47w^{7/2}-2w+\tfrac{10}7}$. With $w=t^2$, the relative temperature deficit integrated over one end is

$$\int\left(1-\frac{T_e}{T_\infty}\right)dx=c\,\ell,\qquad c=\int_0^1\frac{2t(1-t)\,dt}{\sqrt{\tfrac47t^7-2t^2+\tfrac{10}7}}\approx0.451.$$

Two ends give $\langle T_e\rangle=T_\infty(1-2c\ell/L)$. To express $\ell/L$ through $F_\infty$, insert $\sigma/(\Sigma L^2)=T_\infty^5/V^2$:

$$\frac{\ell^2}{L^2}=\frac{\mathcal LT_\infty^2}{2V^2}\quad\Rightarrow\quad\frac{\ell}{L}=\frac{\pi}{\sqrt6}\,\frac{k_BT_\infty}{eV}=\frac{\pi F_\infty}{2\sqrt6}.$$

Therefore

$$F\approx F_\infty(1-aF_\infty),\qquad a=\frac{c\pi}{\sqrt6}\approx0.579.$$

Since $F_\infty\propto L^{-2/5}$, differentiation gives the local exponent

$$\frac{d\ln F}{d\ln L}=-\frac25\,\frac{1-2aF_\infty}{1-aF_\infty}.$$

It approaches $-2/5$ as $F_\infty$ becomes small.

### Range of validity

The lower crossover length $L_*$ is where $F_\infty$ would reach $\sqrt3/4$. Solving for the length,

$$L_*=\left(\frac{8k_B}{\sqrt3\,e}\right)^{5/2}\left(\frac\sigma\Sigma\right)^{1/2}V^{-3/2}.$$

The upper one is where $T_\infty$ would equal $T_{ph}$:

$$L_{ph}=V\left(\frac\sigma\Sigma\right)^{1/2}T_{ph}^{-5/2}.$$

The scaling needs $L_*\ll L\ll L_{ph}$. At fixed material and phonon temperature, $L_{ph}/L_*\propto V^{5/2}$, so a large voltage opens the window.

In terms of $L_{ph}$ the plateau is $T_e=T_{ph}[1+(L_{ph}/L)^2]^{1/5}$. For $L\gg L_{ph}$,

$$T_e-T_{ph}\approx\frac{T_{ph}}5\left(\frac{L_{ph}}L\right)^2.$$

Thus $F$ does not go to zero at finite $T_{ph}$. It tends to the equilibrium floor $2k_BT_{ph}/(eV)$. The excess above that floor vanishes, and it does so as $L^{-2}$. This completes (b).

### The 1 mm wire and other lengths

For $L=1$ mm the field is 0.010 V/cm and the Joule heating is 0.050 nW µm⁻³. Dividing by $\Sigma$ gives $T_\infty^5=0.025$ K⁵, so $T_\infty=0.478$ K. With $k_B/e=0.0862$ mV/K,

$$F_\infty=\frac{2(0.0862)(0.478)}{1.0}=0.0824.$$

The cold ends reduce this to $0.0824(1-0.579\times0.0824)=0.0785$. A numerical solution of the full heat balance, with contacts at 0.05 K, gives 0.0786. For a cross-section of 100 nm × 30 nm the resistance is 6.67 kΩ and the current 150 nA, so $\sqrt S=\sqrt{2eIF}\approx61$ fA/√Hz.

In the table, voltage, material and phonon temperature are fixed. $F$ comes from the full heat balance, and the excess is $F$ minus the floor, 0.0086.

| $L$ (mm) | $F_\infty$ | $F$ | Excess | $d\ln F/d\ln L$ |
|---:|---:|---:|---:|---:|
| 0.01 | 0.520 | 0.359 | 0.350 | −0.21 |
| 0.1 | 0.207 | 0.182 | 0.174 | −0.35 |
| 1 | 0.082 | 0.079 | 0.070 | −0.38 |
| 10 | 0.033 | 0.032 | 0.024 | −0.39 |
| 100 | 0.013 | 0.013 | 0.005 | −0.35 |

The crossover lengths are $L_*=0.016$ mm and $L_{ph}=283$ mm. The first wire is shorter than $L_*$, where $F_\infty$ is no longer a valid estimate. At 1 mm the end correction predicts a slope of $-0.38$, as found. At 100 mm the phonon temperature matters: differentiating the plateau formula gives a slope of $-0.4/[1+(L/L_{ph})^2]=-0.36$, close to the computed $-0.35$. The excess falls faster than $F$ between 1 and 100 mm because a constant floor has been subtracted from it.

### Where the cooling law and the Fermi distribution matter

The fifth power has a simple origin in a clean three-dimensional metal. For phonon energy $\omega$, the density of states gives $\omega^2$, the squared deformation coupling gives $\omega$, and energy conservation in the angular integral gives $1/\omega$. The transition kernel is therefore $\omega^2$. Each event transfers energy $\omega$, and the net number of available electronic transitions is proportional to $\omega[n(T_e)-n(T_{ph})]$, where $n$ is the Bose function. The power is then

$$P\propto\int_0^\infty\omega^4[n(T_e)-n(T_{ph})]\,d\omega\propto T_e^5-T_{ph}^5.$$

If the cooling followed $T^n$ instead, the plateau would obey $T_e^n\propto L^{-2}$ and the exponent would be $-2/n$: $-1/2$ for $n=4$ and $-1/3$ for $n=6$.

If electrons do not collide with each other, $f$ is not a Fermi function. In a long wire with $T_{ph}=0$, diffusion in the field $E=V/L$ spreads energies at a rate $\propto E^2/\varepsilon^2$, while phonon emission acts at a rate $\propto\varepsilon^3$. Equating them gives $\varepsilon\propto E^{2/5}$, so the length exponent survives. A numerical solution of this kinetic balance gives a field exponent of 0.400 and a noise 1.11 times the hot-electron value.

In a short wire without such collisions, and with cold contacts, $f$ is a two-step function with middle height $u=x/L$ over an energy range $eV$. Then $\int f(1-f)\,d\varepsilon=eV\,u(1-u)$, whose average is $eV/6$, and $F=1/3$ replaces $\sqrt3/4$.

### Comparison with real film wires

The parameters are rough values for thin normal-metal film wires in a dilution refrigerator. The resistivity is low for a 30 nm film; doubling it at fixed $V$, $L$ and $\Sigma$ would lower $F_\infty$ by 13%, since $F_\infty\propto\sigma^{1/5}$. The 10 and 100 mm wires are far longer than usual for this cross-section and serve to show the scaling.

Real films break the assumption of phonons held at the bath temperature. With a rough film-substrate heat transfer of 200 W m⁻² K⁻⁴, the film phonons of the 1 mm wire would warm to about 0.29 K. The fifth power makes the effect on the electrons small in this wire: $T_e$ rises by about 1.7%. In the two shorter wires of the table, which are heated more strongly, the rise is about 5%.

The Fermi distribution is a larger source of uncertainty. At 1 mm rough estimates give 17 ns for the electron-electron time and 56 ns for the electron-phonon time. Prefactors of order one are uncertain in such estimates, so the two processes are comparable and not clearly separated. The factor 1.11 found above sets the scale of the possible error. Shorter wires are hotter, and there the electron-phonon time, which varies as $T_e^{-3}$, drops quickly, so the entries at 0.01 and 0.1 mm are less secure. In the shortest wire the error can also change sign, because the collisionless short-wire value, $1/3$, lies below $\sqrt3/4$.

In the 1 mm wire, the phonons that carry most of the power have a wavelength near 75 nm, longer than the film thickness, so the three-dimensional law relies on good acoustic contact with the substrate. Their wavenumber times the electron mean free path is 3.3 at 1 mm and falls in proportion to $T_e$. It is about 0.5 at 100 mm, where the clean-metal derivation of $T^5$ no longer applies. The last row therefore shows the stated cooling law rather than a prediction for a real film. The remaining values are in the numerical output below.

## Numbers as computed

```
Resistivity: 2.0 uOhm cm
Cooling constant Sigma: 2.0 nW um^-3 K^-5
Width, thickness: 100, 30 nm
Voltage: 1.0 mV; phonon temperature: 0.05 K
Short-wire Fano factor, computed: 0.4330
Cold-end integral c: 0.4514; c*pi/sqrt(6): 0.5789
Computed length exponent, cooling T^4: -0.4988
Computed length exponent, cooling T^5: -0.3991
Computed length exponent, cooling T^6: -0.3326
Excess-noise exponent, very long wire: -1.995
No e-e collisions: field exponent 0.3998
No e-e collisions: noise / hot-electron noise 1.110
Lower crossover length L*: 0.0158 mm
Upper crossover length L_ph: 283 mm
Thermal floor 2kTph/(eV): 0.00862
L (mm) | T_inf (K) | F scaling | F full | F excess | slope of F
0.01 | 3.0171 | 0.5200 | 0.3589 | 0.3503 | -0.206
0.1 | 1.2011 | 0.2070 | 0.1823 | 0.1737 | -0.345
1 | 0.4782 | 0.0824 | 0.0786 | 0.0699 | -0.380
10 | 0.1904 | 0.0328 | 0.0323 | 0.0236 | -0.391
100 | 0.0758 | 0.0131 | 0.0133 | 0.0047 | -0.352
For the 1 mm wire:
Field: 0.010 V/cm
Resistance: 6.667 kOhm; current: 150.0 nA
Healing length: 52.8 um
F with cold-end correction: 0.0785
Current noise: 61.4 fA/sqrt(Hz)
Rough diffusion constant: 200 cm^2/s
Rough Fermi, sound speed: 1.5e+06, 3.0e+03 m/s
Rough boundary heat transfer: 200 W m^-2 K^-4
Film phonon temperature if heated: 0.294 K
Rise of Te from phonon heating: 1.71 %
Electron-phonon energy relaxation time: 55.9 ns
Electron-electron time, estimate: 17.4 ns
Weak-localization share of resistance: 0.96 %
Mean free path: 40 nm
Phonon wavelength at 4kT: 75 nm
Phonon wavenumber times mean free path: 3.34
```
